Interface-trap conductance with a shared capture time: the peak at 1.98

A conductance measurement on a metal-oxide-semiconductor capacitor gives a curve of parallel conductance over angular frequency, Gp/ω, with a peak. To turn the peak height into a density of interface traps one must divide by a number, and to turn the peak frequency into a time constant one must choose another. For a single trap level these numbers are 1/2 and 1: dividing the height by 1/2 gives the low-frequency trap capacitance, which is proportional to the density, and the time constant is the relaxation time of the level. For a continuum of constant density across the gap, with one capture time shared by all traps, they are 0.402 and 1.98, and the time constant is that capture time. With the single-level numbers applied to a continuum, the density comes out at 0.805 of its true value and the capture time at about half.

**1. One trap level**

Take an n-type semiconductor in depletion, with N traps per unit area at energy E, all at the interface. The algebra is in Hartree atomic units, where e = 1; e is kept visible so that the formulas carry over to other units. T is the temperature as an energy. All capacitances and admittances are per unit area.

Let f be the fraction of traps holding an electron, n the electron density at the surface, c the capture coefficient and r the emission rate. If the traps exchange electrons with the conduction band alone,

df/dt = c n (1 − f) − r f.

The rate r does not depend on the surface potential, because a trap at the interface moves up and down with the band edge there. In equilibrium, with n = n0 and f = f0, the two terms cancel:

r = c n0 (1 − f0)/f0,  f0 = 1/{1 + exp[(E − EF)/T]}.

Here EF is the Fermi energy; any degeneracy factor of the trap is absorbed in E.

Now add a small ac surface potential δψ, counted positive when it attracts electrons, with time factor exp(+iωt). Put n = n0 + δn and f = f0 + δf, and drop the product δn δf:

iω δf = c (1 − f0) δn − (c n0 + r) δf.

The bracket simplifies with the value of r:

c n0 + r = c n0 [1 + (1 − f0)/f0] = c n0/f0.

Define the capture time

τ = 1/(c n0).

The trap therefore relaxes in the time f0 τ, not τ. A mostly empty trap relaxes quickly, because its emission rate is high.

The surface electrons are taken as non-degenerate and in step with the bulk, so n is proportional to exp(eψ/T) and δn/n0 = e δψ/T. Hence

iω δf = (1 − f0) e δψ/(T τ) − δf/(f0 τ).

Multiplying by f0 τ and collecting δf gives

δf = f0 (1 − f0) (e δψ/T) / (1 + iωτ f0).

While f rises, electrons flow from the bulk to the traps, so the conventional current flows from the surface to the bulk. Counted positive in that direction, it is e N df/dt, with amplitude iω e N δf. Dividing by δψ gives the trap admittance

Y = iω C1/(1 + iωτ f0),  C1 = e² N f0 (1 − f0)/T.

To separate the real part, multiply above and below by 1 − iωτ f0. The numerator becomes C1 (iω + ω²τ f0), so

Gp/ω = C1 ωτ f0/[1 + (ωτ f0)²].

Limits: at low frequency the occupation follows the potential and the loss vanishes; at high frequency it stands still and the loss vanishes again. Between them is a peak at ωτ f0 = 1, of height C1/2. For a level at the Fermi energy f0 = 1/2, and the peak is at ωτ = 2.

**2. A continuum of levels**

Let the traps have a density D per unit energy and area (usually written Dit). Take D and c constant over the energies that matter, and the surface potential the same everywhere along the interface. All traps then share τ, but their relaxation times f0 τ differ. Replace N by D dE and sum the admittances, since all traps see the same δψ:

Y = iω e² D ∫ dE [f0 (1 − f0)/T] / (1 + iωτ f0).

Differentiating the Fermi function gives df0/dE = −f0 (1 − f0)/T. The weight in the integral is thus −df0. As E runs upward through the gap, f0 falls from nearly 1 to nearly 0, because in depletion the Fermi energy lies many T from both band edges. Reversing the limits removes the minus sign. With x = ωτ,

∫₀¹ df/(1 + ixf) = ln(1 + ix)/(ix).

The factor iω/(ix) equals 1/τ, so

Y = (e² D/τ) ln(1 + ix).

The number 1 + ix has modulus √(1 + x²) and phase arctan x. Therefore ln(1 + ix) = ½ ln(1 + x²) + i arctan x, and division by ω gives

Gp/ω = e² D ln(1 + x²)/(2x),

Ct = e² D arctan(x)/x,

where Ct is the trap capacitance.

Low-frequency limit: ln(1 + x²) ≈ x², so Gp/ω ≈ e² D x/2. The single-level result agrees: each trap contributes x f, and the average of f between 0 and 1 is 1/2. The capacitance tends to e² D, the value for traps in equilibrium.

High-frequency limit: Gp/ω ≈ e² D ln(x)/x, whereas a single level falls as 1/x. The logarithm comes from the emptier traps. Those with f well above 1/x contribute about 1/(xf) each, and

∫ df/(xf) from 1/x to 1 = ln(x)/x.

**3. The peak**

Write g(x) = ln(1 + x²)/(2x). Its derivative is

g′ = 1/(1 + x²) − ln(1 + x²)/(2x²).

With u = 1 + x², the first term is [2(u − 1)/u]/(2x²), so

g′ = −h(u)/(2x²),  h(u) = ln u + 2/u − 2.

The function h vanishes at u = 1, which is x = 0. Its derivative is (u − 2)/u², so h falls until u = 2 and then rises without bound. It therefore has one further zero. Since h is negative before that zero and positive after it, g rises and then falls: there is a single maximum.

To find the zero, set w = −2/u. Then h = 0 reads ln u = 2 + w, or u = exp(2 + w). Putting this into w = −2/u gives

w exp(w) = −2 exp(−2).

One solution is w = −2, which is u = 1 again. The other is the principal Lambert function, w = W0(−2 exp(−2)) = −0.4064. Hence

u = 2/0.4064 = 4.921,  x = √3.921 = 1.980.

At the maximum ln(1 + x²) = 2x²/(1 + x²), so the height is

g = x/(1 + x²) = 1.980/4.921 = 0.402.

The working rules of the model are

D = 2.485 (Gp/ω)peak/e²,  τ = 1.980/ωpeak.

**4. If all relaxation times were equal**

Suppose instead that every trap relaxed in the same time τr. The denominator would leave the integral, and ∫ df = 1 would give

Gp/ω = e² D y/(1 + y²),  y = ωτr.

This peaks at y = 1 with height 1/2. The rate equation does not lead to this case when c is constant, because emission depends on energy.

The widths tell the two curves apart. For equal relaxation times, half height means y/(1 + y²) = 1/4, so y = 2 ± √3 and the two half-height frequencies have the ratio 13.9. For the continuum, solving for the half-height points numerically gives 28.7.

The area on a logarithmic frequency axis is the same for both. A trap with relaxation time t contributes

∫ [ωt/(1 + ω²t²)] dω/ω = ∫ t dω/(1 + ω²t²) = π/2,

whatever t is. Summing over the traps with ∫ df = 1,

∫ (Gp/ω) d(ln ω) = (π/2) e² D.

This holds for any distribution of relaxation times in the linear model with constant D. It is thus a second way to find D when the peak has the wrong shape, provided that the measured band covers the tails and that series resistance, which adds a loss of its own at high frequency, has been corrected for. From the high-frequency law, the area missed above a cutoff X ≫ 1 in x is about e² D (ln X + 1)/X, which falls slowly.

**5. From the gate to Gp**

The instrument sees the oxide capacitance Cox in series with the semiconductor. Let Ym = Gm + iωCm be the measured admittance and Ys that of the semiconductor with its traps. Without gate leakage or series resistance,

1/Ys = 1/Ym − 1/(iωCox),

Ys = iωCox (Gm + iωCm) / [−Gm + iω(Cox − Cm)].

Multiply above and below by −Gm − iω(Cox − Cm). The real part of the numerator is

ω²Cox Gm (Cox − Cm) + ω²Cox Cm Gm = ω²Cox² Gm.

The depletion capacitance Cd is in parallel with the traps and has no real part in its admittance. The real part of Ys is therefore Gp, and

Gp/ω = ω Gm Cox² / [Gm² + ω²(Cox − Cm)²].

For Cox → ∞ this becomes Gm/ω, as it should.

To predict gate readings, Cd is needed too. Let φ be the upward band bending in volts, φs its value at the surface, Nd the donor density and ε the full permittivity. Leaving out holes, Poisson's equation is

φ″ = (e Nd/ε)[1 − exp(−eφ/T)].

Multiply by φ′ and integrate from the neutral bulk, where φ and φ′ vanish:

½ φ′² = (e Nd/ε){φ − (T/e)[1 − exp(−eφ/T)]}.

The depletion charge is Q = ε|φ′| at the surface:

Q = √(2ε e Nd {φs − (T/e)[1 − exp(−eφs/T)]}).

Differentiating Q² with respect to φs gives

Cd = dQ/dφs = ε e Nd [1 − exp(−eφs/T)]/Q.

**6. A silicon capacitor**

Take n-type silicon under SiO2 at 300 K, with rough typical parameters: Nd = 1.0×10¹⁶ cm⁻³, φs = 0.20 V, oxide thickness 10 nm, D = 1.0×10¹¹ eV⁻¹ cm⁻², capture cross-section σ = 1.0×10⁻¹⁶ cm², and relative permittivities 11.7 (silicon) and 3.9 (oxide).

The thermal energy is 0.02585 eV, so

n0 = 10¹⁶ exp(−0.20/0.02585) = 4.37×10¹² cm⁻³.

The capture coefficient is c = σv, with mean speed v = √(8T/πm). For m we take the conductivity mass, 3/(1/0.92 + 2/0.19) = 0.258 electron masses, which gives v = 2.12×10⁷ cm/s. Then

τ = 1/(10⁻¹⁶ × 2.12×10⁷ × 4.37×10¹²) s = 108 μs,

and the peak frequency is 1.980/(2πτ) = 2.91 kHz.

With D per eV, e² D is the elementary charge in coulombs times D, per volt: 16.02 nF/cm². The peak height is

0.4024 × 16.02 = 6.45 nF/cm²,

which is 4.02×10⁻⁶ e² eV⁻¹ Å⁻². Multiplied by ω, it gives Gp = 118 μS/cm².

At the gate this looks different. The formulas give Cox = 345.3 and Cd = 69.00 nF/cm², and at the peak Ct = 0.5571 × 16.02 = 8.92 nF/cm². The semiconductor side is then the complex capacitance 77.92 − 6.447i nF/cm². In series with the oxide it becomes

345.3 (77.92 − 6.447i)/(423.2 − 6.447i) = 63.64 − 4.290i nF/cm².

The instrument thus reads Cm = 63.64 and Gm/ω = 4.290 nF/cm². Taking Gm/ω for Gp/ω at this frequency would lose a third of the signal. The extraction formula restores it:

4.290 × 345.3²/[4.290² + (345.3 − 63.64)²] = 6.45 nF/cm².

How wide is the energy window? Traps with occupations between fa and fb contribute [ln(1 + x²fb²) − ln(1 + x²fa²)]/(2x). For levels within 0.1 eV of the Fermi energy this is 97.8 % of the peak. D and c need to be constant over that range, not over the whole gap.

**7. What a real interface changes**

Each effect below is added alone, with the other parameters held fixed. Positions are in ωτ and heights in e² D.

*Uneven surface potential.* Charges in and near the oxide make the band bending vary along a real interface. Treat it as patches in parallel, with a Gaussian spread of 40 meV, a rough typical size. A patch whose potential is higher by s (in units of T/e) has capture time τ exp(−s), where τ now belongs to the mean potential. With the same ac potential on every patch, averaging the loss curve numerically moves the peak to 2.35 and lowers it to 0.273. If each patch instead has its own oxide and depletion capacitance, the peak extracted from the gate reading lies at 2.15, with nearly the same height. The factor 2.485 would then return 0.68 of the true D. The area rule of section 4 holds exactly in the first case, since each patch keeps its area, and to better than 0.1 % in the second. With the sizes chosen in this section, this effect lowers the height most, but the order depends on those sizes: traps spread evenly over the first 0.5 nm of the oxide would lower it further, to 0.244.

*Traps inside the oxide.* At depth z, tunnelling lengthens the capture time by about exp(2κz), with κ = √(2mB). A rough barrier B = 3.1 eV and oxide mass of 0.4 electron masses give κ = 5.70 nm⁻¹. Traps spread evenly over the first 0.1 nm put the peak at 1.15, where τ is the time at zero depth, and its height at 0.390. The time constant is far more sensitive to depth here than the density is.

*Sloping density.* If D grows by a factor e every 0.2 eV towards the conduction band, the peak moves to 2.28 with height 0.393, relative to D at the Fermi energy.

*Finite signal.* For a gate amplitude of 25 mV the nonlinear rate equations were stepped in time for 49 levels, spaced by T/2 and coupled to the gate by charge balance with Cd fixed. At ωτ = 1.98 the extracted Gp/ω is 5.4 % below its small-signal value.

*Other carriers and masses.* With a rough intrinsic density of 10¹⁰ cm⁻³, the ratio of holes to electrons at the surface is (10¹⁰/n0)² = 5×10⁻⁶. For similar capture coefficients, hole exchange is negligible here. The ratio reaches 1 when the Fermi energy nears midgap at the surface, and there the one-band model fails. The leading degeneracy correction to δn/n0, n0/(2√2 Nc) with Nc the effective density of states of the conduction band, is 6×10⁻⁸. Averaging the speed over silicon's ellipsoidal valleys lowers v by 1.6 %, which lengthens τ by as much.

*Oxide field and tunnelling.* Depletion charge plus traps charged across the full 1.12 eV gap would give an oxide field of 0.12 MV/cm, fixed oxide charge left out. Breakdown is roughly at 10 MV/cm. The tunnelling factor exp(−2κz) through the whole oxide is about 10⁻⁵⁰.

*Temperature.* At 400 K, with the same band bending and cross-section, the peak frequency rises to 23.3 kHz, mostly because n0 grows. In the one-band model the height is unchanged, since T does not appear in it. That model is less safe at 400 K: with a rough intrinsic density of 5×10¹² cm⁻³ and n0 = 3.0×10¹³ cm⁻³, the ratio of holes to electrons at the surface is about 0.03, so hole exchange is no longer clearly negligible and both figures hold for the one-band model only.

The chosen D is high for a well-annealed silicon-SiO2 interface, where roughly 10¹⁰ eV⁻¹ cm⁻² is reached; the peak height then scales down tenfold. Before the factor 2.485 is used on data, the half-height ratio should be compared with 28.7. A large ac signal also broadens the peak: at a surface amplitude of 50 mV the ratio is about 75, even with a shared capture time. So does series resistance left in the data: for the capacitor of section 6, 1 Ω cm² gives a ratio of about 47 and raises the peak slightly. The loss then rises again at higher frequency, and with 1.1 Ω cm² it no longer falls to half height above the peak. If the signal is well below T/e, series resistance and gate leakage have been corrected for, hole exchange is negligible, and D is constant over the energy window, a clearly broader peak means that the capture time is not shared, and the peak height alone then underestimates D. An unshared capture time does not always broaden the peak: if c falls by a factor e every 5T towards the conduction band, the ratio drops to 20 and the height rises to 0.445, so the factor 2.485 overestimates D by 11 %.

Numerical values quoted here were computed with a short program.
